# Why a soft film on a rigid substrate resonates at odd quarter-waves: verification in Python

```python
# Result under test: a soft elastic film, bonded to a rigid substrate and free
# on top, has longitudinal thickness resonances f_n = (2n-1) v / (4 d).
# d: thickness; rho: density; v = sqrt(M/rho): longitudinal sound speed;
# M: modulus at zero lateral strain; E, nu: Young's modulus, Poisson ratio;
# r = Z_film/Z_substrate: ratio of acoustic impedances Z = density * speed.
# A real substrate (0 < r < 1) gives k d = (n-1/2) pi - i artanh(r).
# All quantities are in SI units unless a name or label says otherwise.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.signal import find_peaks

thickness, density = 200e-9, 1200.0
young, poisson = 5e9, 0.25
sub_density, sub_modulus = 2300.0, 170e9
cap_thickness, cap_density = 10e-9, 2700.0
loss_tangent = 0.02
spot_radius = 5e-6
grain = 2e-9
air_density, air_speed = 1.2, 340.0
temperature = 300.0
orders = np.array([1, 2, 3])

# Modulus for zero lateral strain, and the derived frequencies
modulus = young * (1 - poisson) / ((1 + poisson) * (1 - 2 * poisson))
compliance = (np.eye(3) * (1 + poisson) - poisson * np.ones((3, 3))) / young
stiffness = np.linalg.inv(compliance)
assert abs(stiffness[2, 2] / modulus - 1) < 1e-12
lame = stiffness[0, 1]
shear = young / (2 * (1 + poisson))
speed = np.sqrt(modulus / density)
bar_speed = np.sqrt(young / density)
quarter = speed / (4 * thickness)
resonances = (2 * orders - 1) * quarter


def chain_frequencies(cells, clamp_bottom, clamp_top, cap_mass=0.0):
    """Frequencies of the film cut into masses and springs, per unit area."""
    step = thickness / cells
    spring = modulus / step
    matrix = np.zeros((cells + 1, cells + 1))
    masses = np.zeros(cells + 1)
    for i in range(cells):
        matrix[i:i + 2, i:i + 2] += spring * np.array([[1, -1], [-1, 1]])
        masses[i:i + 2] += density * step / 2
    masses[-1] += cap_mass
    keep = slice(1 if clamp_bottom else 0, cells if clamp_top else cells + 1)
    matrix, masses = matrix[keep, keep], masses[keep]
    root = np.sqrt(masses)
    values = np.linalg.eigvalsh(matrix / np.outer(root, root))
    return np.sqrt(np.abs(values)) / (2 * np.pi)


# The faces decide the series: unlike faces give odd quarters, like faces halves
clamped_free = chain_frequencies(400, True, False)[:3]
free_free = chain_frequencies(400, False, False)[1:4]
clamped_clamped = chain_frequencies(400, True, True)[:3]
assert np.allclose(clamped_free, resonances, rtol=5e-5)
assert np.allclose(free_free, 2 * orders * quarter, rtol=5e-5)
assert np.allclose(clamped_clamped, 2 * orders * quarter, rtol=5e-5)


def surface_signal(film, substrate, cells=100, sub_cells=5200, steps=10000):
    """Surface displacement after an upward pulse starts inside the film.

    film and substrate are (modulus, density). Cell lengths are chosen so that
    sound crosses one cell per time step; the substrate is so deep that no
    echo from its far end returns during the run.
    """
    dt = thickness / np.sqrt(film[0] / film[1]) / cells
    springs, cell_masses = [], []
    for (mod, dens), count in ((substrate, sub_cells), (film, cells)):
        length = np.sqrt(mod / dens) * dt
        springs.append(np.full(count, mod / length))
        cell_masses.append(np.full(count, dens * length))
    springs = np.concatenate(springs)
    cell_masses = np.concatenate(cell_masses)
    masses = np.zeros(len(springs) + 1)
    masses[:-1] += cell_masses / 2
    masses[1:] += cell_masses / 2
    position = np.arange(len(masses)) - (sub_cells + cells // 2)
    now = np.exp(-position**2 / (2 * 6.0**2))
    before = np.exp(-(position + 1.0)**2 / (2 * 6.0**2))
    signal = np.zeros(steps)
    for t in range(steps):
        signal[t] = now[-1]
        tension = springs * np.diff(now)
        force = np.zeros(len(now))
        force[:-1] += tension
        force[1:] -= tension
        now, before = 2 * now - before + dt**2 * force / masses, now
    return signal


def echo_ratio_and_peaks(signal):
    """Second/first arrival, and response peaks in units of v/(4d)."""
    first_arrival = signal[:150]
    response = np.abs(np.fft.rfft(signal, 40000)[:580]
                      / np.fft.rfft(first_arrival, 40000)[:580])
    peaks = find_peaks(response[20:], prominence=0.01)[0] + 20
    return signal[250] / signal[50], peaks / 100.0


film_z = density * speed
sub_z = np.sqrt(sub_density * sub_modulus)
ratio = film_z / sub_z
reflection = -(1 - ratio) / (1 + ratio)
soft_echo, soft_peaks = echo_ratio_and_peaks(
    surface_signal((modulus, density), (sub_modulus, sub_density)))
stiff_echo, stiff_peaks = echo_ratio_and_peaks(
    surface_signal((sub_modulus, sub_density), (modulus, density)))
assert abs(soft_echo - reflection) < 1e-6
assert abs(stiff_echo + reflection) < 1e-6
assert len(soft_peaks) == 3 and np.allclose(soft_peaks, [1, 3, 5], atol=0.011)
assert len(stiff_peaks) == 2 and np.allclose(stiff_peaks, [2, 4], atol=0.011)


def complex_resonance(order, loss):
    """Root omega*d/v of the matching conditions with an outgoing wave."""
    factor = np.sqrt(1 - 1j * loss)

    def determinant(x):
        phase = 1j * complex(x) / factor
        rows = np.array([[1, 1, -1],
                         [ratio * factor, -ratio * factor, 1],
                         [np.exp(phase), -np.exp(-phase), 0]])
        return mp.mpc(complex(np.linalg.det(rows)))

    start = (order - 0.5) * np.pi - 0.1j
    return complex(mp.findroot(determinant, (start, start + 0.01),
                               solver='secant'))


leaky = np.array([complex_resonance(n, 0.0) for n in orders])
leak_formula = (orders - 0.5) * np.pi - 1j * np.arctanh(ratio)
assert np.allclose(leaky, leak_formula, rtol=0, atol=1e-7)
quality = (2 * orders - 1) * np.pi / (4 * np.arctanh(ratio))
assert np.allclose(quality, -leaky.real / (2 * leaky.imag), rtol=1e-6)
lossy = np.array([complex_resonance(n, loss_tangent) for n in orders])
lossy_quality = -lossy.real / (2 * lossy.imag)
loss_shift = lossy.real / leaky.real - 1
# The two loss channels add, up to second order in the small losses
assert np.allclose(1 / lossy_quality, 1 / quality + loss_tangent, rtol=0.01)

# Thin cap treated as a mass on the surface
cap_mass = cap_density * cap_thickness
mass_ratio = cap_mass / (density * thickness)
cap_roots = np.array([
    brentq(lambda x: np.cos(x) - mass_ratio * x * np.sin(x),
           (n - 1) * np.pi, (n - 0.5) * np.pi) for n in orders])
capped = cap_roots * speed / (2 * np.pi * thickness)
capped_chain = chain_frequencies(400, True, False, cap_mass)[:3]
assert np.allclose(capped, capped_chain, rtol=5e-5)


def lateral_modes(qd, cells=150):
    """Longitudinal-like modes omega*d/v when motion varies as exp(i q x)."""
    h = 1.0 / cells
    elastic = np.array([[modulus, lame, 0], [lame, modulus, 0],
                        [0, 0, shear]]) / modulus
    size = 2 * (cells + 1)
    k_matrix, m_matrix = np.zeros((size, size)), np.zeros((size, size))
    k_cell, m_cell = np.zeros((4, 4)), np.zeros((4, 4))
    for g in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
        a, b = (1 - g) / 2, (1 + g) / 2
        strain = np.array([[-qd * a, 0, -qd * b, 0],
                           [0, -1 / h, 0, 1 / h],
                           [-1 / h, qd * a, 1 / h, qd * b]])
        shape = np.array([[a, 0, b, 0], [0, a, 0, b]])
        k_cell += strain.T @ elastic @ strain * h / 2
        m_cell += shape.T @ shape * h / 2
    for i in range(cells):
        part = slice(2 * i, 2 * i + 4)
        k_matrix[part, part] += k_cell
        m_matrix[part, part] += m_cell
    k_matrix, m_matrix = k_matrix[2:, 2:], m_matrix[2:, 2:]
    values, vectors = eigh(k_matrix, m_matrix)
    heights = np.arange(1, cells + 1) * h
    found = []
    for n in orders:
        target = np.zeros(2 * cells)
        target[1::2] = np.sin((n - 0.5) * np.pi * heights)
        overlap = np.abs(target @ m_matrix @ vectors)
        found.append(np.sqrt(values[np.argmax(overlap)]))
    return np.array(found)


qd_spot = 2 * thickness / spot_radius
uniform = lateral_modes(0.0)
assert np.allclose(uniform, (orders - 0.5) * np.pi, rtol=3e-4)
lateral_shift = lateral_modes(qd_spot) / uniform - 1
half_shift = lateral_modes(qd_spot / 2) / uniform - 1
assert abs(lateral_shift[0] / half_shift[0] - 4) < 0.2
assert np.max(np.abs(lateral_shift)) < 0.01

# Finite-spacing dispersion of a chain of equal cells; without stiffness
# contrast or disorder it does not estimate the effect of pores
grain_cells = int(round(thickness / grain))
grain_shift = chain_frequencies(grain_cells, True, False)[:3] / resonances - 1
air_ratio = air_density * air_speed / film_z
quanta = const.h * resonances / const.e * 1e6
thermal = const.k * temperature / (const.h * resonances[0])

print(f"film thickness: {thickness*1e9:.0f} nm")
print(f"film density: {density/1000:.1f} g/cm3")
print(f"Young's modulus: {young/1e9:.1f} GPa; Poisson ratio: {poisson:.2f}")
print(f"zero-lateral-strain modulus M: {modulus/1e9:.3f} GPa")
print(f"longitudinal speed v: {speed:.1f} m/s")
print(f"speed if E replaced M: {bar_speed:.1f} m/s "
      f"({100*(bar_speed/speed-1):.2f} %)")
print(f"round-trip time 2d/v: {2*thickness/speed*1e12:.1f} ps")
for n, f, c, e in zip(orders, resonances, clamped_free, quanta):
    print(f"n={n}: formula {f/1e9:.4f} GHz; chain {c/1e9:.4f} GHz; "
          f"quantum {e:.2f} ueV; wavelength {speed/f*1e9:.1f} nm")
print("free-free chain, GHz:", np.round(free_free / 1e9, 4))
print("clamped-clamped chain, GHz:", np.round(clamped_clamped / 1e9, 4))
print(f"substrate density: {sub_density/1000:.1f} g/cm3; "
      f"modulus: {sub_modulus/1e9:.0f} GPa")
print(f"film impedance: {film_z/1e6:.3f} MPa s/m")
print(f"substrate impedance: {sub_z/1e6:.3f} MPa s/m")
print(f"impedance ratio r: {ratio:.4f}; artanh r: {np.arctanh(ratio):.4f}")
print(f"bottom reflection, formula: {reflection:.4f}")
print(f"echo ratio, pulse run: {soft_echo:.4f}")
print("soft-film peaks, units v/(4d):", soft_peaks)
print(f"reversed materials, echo ratio: {stiff_echo:.4f}")
print("reversed materials, peaks, units v/(4d):", stiff_peaks)
print("Q from leakage, n=1,2,3:", np.round(quality, 2))
print(f"assumed film loss tangent: {loss_tangent:.2f}")
print("Q with leakage and film loss:", np.round(lossy_quality, 2))
print("frequency shift from film loss, %:", np.round(100 * loss_shift, 3))
print(f"cap: {cap_thickness*1e9:.0f} nm at {cap_density/1000:.1f} g/cm3; "
      f"cap/film mass ratio: {mass_ratio:.4f}")
print("capped film, GHz:", np.round(capped / 1e9, 4))
print("cap shift, %:", np.round(100 * (capped / resonances - 1), 2))
print("capped f_n/f_1:", np.round(capped / capped[0], 3))
print(f"spot radius w: {spot_radius*1e6:.0f} um; q d with q=2/w: {qd_spot:.3f}")
print("lateral-variation shift, %:", np.round(100 * lateral_shift, 4))
print(f"equal-cell chain spacing: {grain*1e9:.0f} nm")
print("finite-spacing shift, %:", np.round(100 * grain_shift, 4))
print(f"air/film impedance ratio: {air_ratio:.2e}")
print(f"kT/(h f_1) at {temperature:.0f} K: {thermal:.0f}")
print("no test failed")
```

It prints:

```
film thickness: 200 nm
film density: 1.2 g/cm3
Young's modulus: 5.0 GPa; Poisson ratio: 0.25
zero-lateral-strain modulus M: 6.000 GPa
longitudinal speed v: 2236.1 m/s
speed if E replaced M: 2041.2 m/s (-8.71 %)
round-trip time 2d/v: 178.9 ps
n=1: formula 2.7951 GHz; chain 2.7951 GHz; quantum 11.56 ueV; wavelength 800.0 nm
n=2: formula 8.3853 GHz; chain 8.3852 GHz; quantum 34.68 ueV; wavelength 266.7 nm
n=3: formula 13.9754 GHz; chain 13.9752 GHz; quantum 57.80 ueV; wavelength 160.0 nm
free-free chain, GHz: [ 5.5902 11.1802 16.7701]
clamped-clamped chain, GHz: [ 5.5902 11.1802 16.7701]
substrate density: 2.3 g/cm3; modulus: 170 GPa
film impedance: 2.683 MPa s/m
substrate impedance: 19.774 MPa s/m
impedance ratio r: 0.1357; artanh r: 0.1365
bottom reflection, formula: -0.7610
echo ratio, pulse run: -0.7610
soft-film peaks, units v/(4d): [1. 3. 5.]
reversed materials, echo ratio: 0.7610
reversed materials, peaks, units v/(4d): [2. 4.]
Q from leakage, n=1,2,3: [ 5.75 17.26 28.76]
assumed film loss tangent: 0.02
Q with leakage and film loss: [ 5.15 12.82 18.25]
frequency shift from film loss, %: [-0.17  -0.053 -0.03 ]
cap: 10 nm at 2.7 g/cm3; cap/film mass ratio: 0.1125
capped film, GHz: [ 2.5145  7.5892 12.767 ]
cap shift, %: [-10.04  -9.49  -8.65]
capped f_n/f_1: [1.    3.018 5.077]
spot radius w: 5 um; q d with q=2/w: 0.080
lateral-variation shift, %: [-0.0119  0.0664  0.0056]
equal-cell chain spacing: 2 nm
finite-spacing shift, %: [-0.001  -0.0093 -0.0257]
air/film impedance ratio: 1.52e-04
kT/(h f_1) at 300 K: 2236
no test failed
```
